# Pauli exclusion by Lugli-Ferry rejection: relaxation to a Fermi-Dirac distribution

**Result.** Let electrons at zero field scatter off phonons at temperature \(T\) and off one another. Propose each scattering at its classical rate and accept it with probability

\[
A=1-\frac{n_c}{N_c},
\]

where \(n_c\) is the number of electrons already in the final cell of k-space and \(N_c\) is the number that the cell can hold. The ensemble then relaxes to

\[
f_c=\frac{1}{1+e^{(\phi_c-\mu)/k_BT}},\qquad e^{-\phi_c/k_BT}=\left\langle e^{-E/k_BT}\right\rangle_c , \tag{1}
\]

where \(\langle\cdot\rangle_c\) is the average over the volume of the cell. For cells narrow in energy compared with \(k_BT\), \(\phi_c\to E\) and this is the Fermi-Dirac distribution. The conditions are that the classical rates obey detailed balance, that \(N_c\) is an integer, that the counts are updated after every event, and that the scattering connects all energies. Corrections from the fixed number of electrons are of relative order \(1/N\).

## Why the factor \(1-f\) gives Fermi-Dirac statistics

Let \(S(\mathbf k,\mathbf k')\) be the classical rate from \(\mathbf k\) to \(\mathbf k'\). Emission of a phonon of energy \(\hbar\omega\) carries the factor \(N_q+1\), and the reverse absorption carries \(N_q\), with \(N_q=1/(e^{\hbar\omega/k_BT}-1)\). Since \((N_q+1)/N_q=e^{\hbar\omega/k_BT}\) and emission has \(E'-E=-\hbar\omega\),

\[
\frac{S(\mathbf k,\mathbf k')}{S(\mathbf k',\mathbf k)}=e^{-(E'-E)/k_BT}. \tag{2}
\]

With exclusion in mean field, the two flows balance when \(S(\mathbf k,\mathbf k')f(1-f')=S(\mathbf k',\mathbf k)f'(1-f)\). Dividing by \((1-f)(1-f')\) and using (2),

\[
\frac{f}{1-f}\,e^{E/k_BT}=\frac{f'}{1-f'}\,e^{E'/k_BT}.
\]

The quantity on each side is the same for all states that scattering connects. Calling it \(e^{\mu/k_BT}\) gives the Fermi-Dirac function.

The word "connects" matters. Phonons of one energy link only the energies \(E,E\pm\hbar\omega,\dots\). The population of each such ladder is conserved, so each ladder keeps its own \(\mu\). Electron-electron collisions exchange arbitrary energies and join the ladders. They also respect the Fermi-Dirac form: \(\ln[f/(1-f)]=(\mu-E)/k_BT\) is linear in energy, so its sum over the two partners is conserved.

## The classical rates

The band is parabolic with mass \(m\), and spin is conserved in scattering. For longitudinal optical (LO) phonons the unscreened polar coupling is

\[
|M|^2=\frac{e^2\hbar\omega\kappa}{2\varepsilon_0Vq^2}\,\nu,\qquad \kappa=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s},
\]

with \(\nu=N_q\) for absorption, \(\nu=N_q+1\) for emission and \(q=|\mathbf k'-\mathbf k|\). In the golden rule the sum over final states is \(V/(8\pi^3)\int d^3k'\). The azimuth gives \(2\pi\), and the energy delta function turns \(k'^2dk'\) into \(mk'/\hbar^2\). With \(c\) the cosine of the scattering angle,

\[
\int_{-1}^{1}\frac{dc}{k^2+k'^2-2kk'c}=\frac1{kk'}\ln\frac{k+k'}{|k-k'|}.
\]

The numerical factors combine to \((2\pi)(2\pi)/(2\cdot8\pi^3)=1/(4\pi)\), and \(k'\) cancels:

\[
\Gamma=\frac{e^2\omega m\kappa\,\nu}{4\pi\varepsilon_0\hbar^2k}\ln\frac{k+k'}{|k-k'|}. \tag{3}
\]

To sample the angle, put \(\xi=2kk'/(k-k')^2\). The integrand is proportional to \(1/[1+\xi(1-c)]\), whose integral is a logarithm. Setting \(\ln[1+\xi(1-c)]=r\ln(1+2\xi)\), with \(r\) uniform on \((0,1)\), gives

\[
c=\frac{1+\xi-(1+2\xi)^r}{\xi}.
\]

For a pair of electrons let \(\mathbf g=\mathbf k_1-\mathbf k_2\). The relative wave vector is \(\mathbf g/2\) and the reduced mass is \(m/2\). The screened interaction has matrix element \(e^2/[\varepsilon V(q^2+\lambda^2)]\), with \(\varepsilon=\varepsilon_s\varepsilon_0\) and the Thomas-Fermi value \(\lambda^2=(e^2/\varepsilon)\,\partial n/\partial\mu\), held at equilibrium. Exchange between the partners is left out. The collision turns \(\mathbf g\) without changing its length, so \(q^2=g^2(1-c)/2\), and

\[
\int_{-1}^{1}\frac{dc}{[g^2(1-c)/2+\lambda^2]^2}=\frac{2}{\lambda^2(g^2+\lambda^2)} .
\]

The density-of-states factor is now \((g/2)(m/2)/\hbar^2\), and the remaining constants are \((2\pi)(2\pi)/(8\pi^3)=1/(2\pi)\). The rate per pair is therefore

\[
\gamma=\frac{e^4mg}{4\pi\hbar^3\varepsilon^2V\lambda^2(g^2+\lambda^2)} . \tag{4}
\]

For \(x=(1-c)/2\) the cumulative distribution is \(r=x(g^2+\lambda^2)/(g^2x+\lambda^2)\), which inverts to \(x=r\lambda^2/[g^2(1-r)+\lambda^2]\). Because \(g^2+\lambda^2\ge2g\lambda\), the factor \(g/(g^2+\lambda^2)\) never exceeds \(1/(2\lambda)\). This supplies the constant upper bound \(\gamma_{\max}\).

## Cells and algorithm

The simulated volume is \(V=N/n\). Cells are rings about the \(k_z\) axis, bounded in \(k_z\) and in \(k_\rho^2=k_x^2+k_y^2\), which suits a later field along \(z\). A ring has k-space volume \(\pi\,\Delta(k_\rho^2)\,\Delta k_z\). With two spins and \(V/(2\pi)^3\) states per unit volume,

\[
N_c=\frac{2V}{8\pi^3}\,\pi\,\Delta(k_\rho^2)\,\Delta k_z=\frac{V\,\Delta(k_\rho^2)\,\Delta k_z}{4\pi^2}. \tag{5}
\]

All cells have equal capacity. One chooses \(N_c\) and \(\Delta k_z\), and (5) fixes \(\Delta(k_\rho^2)\).

At zero field wave vectors do not change between events, so one clock serves the whole ensemble. Candidate events form a Poisson process of constant rate \(N\Gamma_{\max}+\tfrac12N(N-1)\gamma_{\max}\). For each candidate:

1. Choose the type of event in proportion to the two terms, then an electron or a pair at random.
2. Keep the candidate with probability equal to its true rate divided by the bound; otherwise nothing happens.
3. Draw the final wave vector or vectors.
4. Lift the electron out of its cell: lower that count by one.
5. Draw \(r\) and accept if \(r\ge n_c/N_c\) in the final cell. Then raise that count; otherwise put the electron back.
6. In a pair collision lift both electrons, test and place the first, then test the second against the updated counts. If either test fails, restore both.

## The stationary law with noisy occupancies

The ratio \(n_c/N_c\) is a noisy estimate of \(f\), particularly when \(N_c\) is small. The noise nevertheless causes no bias in the stationary state. Consider the probability density of the full configuration

\[
P=C\prod_c g(n_c)\prod_i e^{-E_i/k_BT},\qquad g(n)=\frac{N_c!}{(N_c-n)!\,N_c^{\,n}} . \tag{6}
\]

Its useful property is

\[
\frac{g(n+1)}{g(n)}=\frac{N_c-n}{N_c}=1-\frac n{N_c}=A(n).
\]

Take a move from \(\mathbf k\) in cell \(a\) to \(\mathbf k'\) in cell \(b\). Let \(G\) be the product of the \(g\) factors with the electron lifted out, and let \(A_a\), \(A_b\) be the acceptances at those counts. The old configuration has weight \(GA_ae^{-E/k_BT}\), apart from factors of the other electrons, and the new one has \(GA_be^{-E'/k_BT}\). The forward and backward flows are

\[
GA_ae^{-E/k_BT}S(\mathbf k,\mathbf k')A_b,\qquad GA_be^{-E'/k_BT}S(\mathbf k',\mathbf k)A_a .
\]

They are equal by (2), also when \(a=b\). For a pair, the product of the two successive acceptances is the ratio of \(g\) factors with both electrons placed to those with both lifted. The same cancellation follows, since the pair conserves energy and its classical rate is symmetric. Thus (6) is stationary. If the events connect all allowed configurations, it is also the state approached from any start.

Now integrate over the positions within cells. There are \(N!/\prod_cn_c!\) ways to assign labelled electrons to cells. Each electron contributes the cell volume times \(z_c=\langle e^{-E/k_BT}\rangle_c\). The ratio of cell volume to \(N_c\) is common to all cells and enters the normalization. Hence

\[
P(\{n_c\})\propto\prod_c\binom{N_c}{n_c}z_c^{\,n_c}. \tag{7}
\]

If the total number may fluctuate, with weight \(e^{\mu N/k_BT}\), the cells are independent. Each holds a binomial number of electrons with filling probability \(z_ce^{\mu/k_BT}/(1+z_ce^{\mu/k_BT})\), which is (1). Fixing \(N\) changes this little. The number variance of the free ensemble is of order \(N\), while \(\partial^2f/\partial N^2\) at fixed \(V\) is of order \(1/N^2\), so the shift of \(f\) is of order \(1/N\).

A small case tests this law independently. Three cells with capacities 2, 3, 2 and energies 0, 1, 2 in units of \(k_BT\) share four electrons, with single moves and pair collisions. Solving the rate equations for all configurations reproduces (7) to \(3\times10^{-16}\) in probability. Two changes spoil the result:

- If both partners of a collision are tested against the same count, the largest error in a configuration's probability is 0.058.
- If the first capacity is 2.5, a cell with two electrons still accepts a third with probability \(1-2/2.5=0.2\). The cell is then overfilled with probability 0.19. Detailed balance survives, and (7) still holds with \(\binom{N_c}{n}\) read as \(N_c(N_c-1)\cdots(N_c-n+1)/n!\) for \(n\le3\). The count is no longer binomial, however, so (1) fails: at large \(\mu\) the mean of \(n_c/N_c\) tends to \(3/2.5=1.2\).

## Error from finite cells

By (6), electrons inside one cell are distributed as \(e^{-E/k_BT}\), because the rejection sees only the total count. The local occupancy is

\[
f_{\rm loc}(\mathbf k)=f_c\,e^{-(E-\phi_c)/k_BT}, \tag{8}
\]

which can exceed one at the low-energy side of a full cell even though the cell as a whole cannot be overfilled.

Let the energy in a cell have mean \(\bar E\) and variance \(s^2\), with \(s\ll k_BT\). Expanding the exponential averages to second order,

\[
\phi_c\simeq\bar E-\frac{s^2}{2k_BT},\qquad
\frac{\langle Ee^{-E/k_BT}\rangle_c}{\langle e^{-E/k_BT}\rangle_c}\simeq\bar E-\frac{s^2}{k_BT}. \tag{9}
\]

A full cell should have mean energy \(\bar E\), so its electrons are too low in energy by \(s^2/k_BT\). For a ring of radial energy width \(w\), and width \(2E_F(k_z/k_F)(\Delta k_z/k_F)\) along \(z\), each uniform width contributes its square over 12. Averaging over a filled Fermi sphere, where \(\langle k_z^2\rangle=k_F^2/5\),

\[
\langle s^2\rangle\simeq\frac1{12}\left[w^2+\frac45E_F^2\left(\frac{\Delta k_z}{k_F}\right)^2\right]. \tag{10}
\]

For \(s\ll k_BT\) the error is quadratic in the cell widths. At fixed cells it varies roughly as \(1/T\) while the gas is strongly degenerate and \(s\ll k_BT\) still holds, and falls faster than that as heating removes the degeneracy. Equation (10) ignores the partly filled cells near \(\mu\), so it gives the size of the error; (1) gives the full prediction.

## Worked example: an n⁺ GaN contact layer

The parameters are rough typical values for GaN: \(m=0.20\,m_0\), \(\hbar\omega=92\) meV, \(\varepsilon_s=8.9\), \(\varepsilon_\infty=5.35\). The density is \(2\times10^{19}\) cm⁻³ at 300 K, so \(k_BT=25.85\) meV, \(E_F=134.3\) meV and \(k_F=0.840\) nm⁻¹. The chemical potential is 129.95 meV, or \(5.03\,k_BT\), so the gas is clearly degenerate. There are 3000 electrons in 150000 nm³.

At an electron energy of 200 meV, (3) gives 2.66 ps⁻¹ for absorption and 74.32 ps⁻¹ for emission. Direct quadrature of the golden rule, with a narrow Gaussian for the delta function, gives the same figures.

**Relaxation.** The start is a completely filled forward hemisphere, as a severe non-equilibrium state. To hold all electrons its radius must be \(2^{1/3}k_F\), so its top energy is \(2^{2/3}\times134.3=213\) meV and its mean energy is \(\tfrac35\times213=128\) meV. The mean energy falls from 127.9 to 94.8 meV in 0.1 ps and to 91.8 meV at 1 ps. The mean \(k_z\) falls from 0.396 to 0.095 nm⁻¹ in 0.1 ps and to 0.010 nm⁻¹ at 0.5 ps. Pair collisions conserve total momentum, so in this model the phonons remove the drift.

**Final distribution.** Occupancies averaged from 1 to 4 ps, with four places per cell, compare with Fermi-Dirac as follows:

| Energy (meV) | Simulation | Fermi-Dirac |
|---|---|---|
| 0–20 | 1.008 | 0.989 |
| 60–80 | 0.914 | 0.908 |
| 120–140 | 0.489 | 0.498 |
| 180–200 | 0.090 | 0.091 |

The largest deviation in any 20 meV bin up to 300 meV is 0.019, in the lowest bin. The bin edge cuts through cells whose electrons crowd to the low side, as (8) describes. Averaging (8) over the bin gives 0.998, so this effect accounts for about 0.009 of the deviation. It does not by itself raise the mean above one. The number of electrons in the bin also fluctuates, mainly because those in the cut cells can lie on either side of the edge; the statistical error of this bin was not estimated.

The mean energy is \(91.93\pm0.06\) meV, the uncertainty being a standard error from ten block averages. The finite-cell law predicts 91.90 meV and the ideal distribution 92.05 meV. The cell error of 0.15 meV is thus only about 2.5 times the noise in this run.

**Rejected events.** The fraction of LO scatterings blocked by exclusion tests the relative rates of absorption and emission as well as the occupancies. It tests neither the overall size of the rates nor the scattering angles, since the equilibrium occupancy depends only on energy. With \(\Gamma_a\) and \(\Gamma_e\) the absorption and emission rates, it should be

\[
1-\frac{\int k^2f\,[\Gamma_a(1-f_{E+\hbar\omega})+\Gamma_e(1-f_{E-\hbar\omega})]\,dk}{\int k^2f\,(\Gamma_a+\Gamma_e)\,dk}=0.840 .
\]

The simulation gives 0.840.

**Coarse cells.** With 100 places per cell, \(w=23.88\) meV and \(\Delta k_z=0.2099\) nm⁻¹, so \(\Delta k_z/k_F=0.250\). Equation (10) gives \(\langle s^2\rangle\simeq(570+902)/12\simeq122.7\) meV², and the estimated lowering is \(122.7/25.85\simeq4.7\) meV. The full law predicts \(92.05-88.43=3.62\) meV. The simulation gives \(88.66\pm0.08\) meV, a lowering of 3.39 meV. The remaining 0.23 meV is nearly three estimated standard errors; this run does not decide whether it is chance or a remnant of the start. The systematic lowering itself is unmistakable.

**No rejection.** With every proposed event accepted, the mean energy becomes 38.79 meV, against \(\tfrac32k_BT=38.78\) meV for Maxwell-Boltzmann statistics. The lowest bin then has an occupancy of 5.71, which exclusion forbids. In the opposite, dilute limit \(f\ll1\), \(A\to1\) and the two methods agree.

**LO phonons alone.** Without pair collisions the occupancy at 120–140 meV is 0.314 instead of 0.498, and the largest deviation is 0.185. The initial state explains the sign. Its top energy lies \(213-2\times92=29\) meV above the second rung, so ladders starting below 29 meV have three initially half-filled rungs (only the forward hemisphere is occupied) and those above have two. The bin at 120–140 meV belongs almost wholly to ladders starting at 28–48 meV, which are short of electrons and stay so. For a ladder starting at 38 meV, with each rung weighted by its density of states \(\propto\sqrt E\) (\(E\) in meV), the initial content is \((6.2+11.4)/2=8.8\), against 12.1 for the Fermi-Dirac distribution.

## What the model leaves out

Heavily doped GaN contact layers have densities of roughly \(10^{19}\) to \(10^{20}\) cm⁻³, so the example lies in their range. The real band is not parabolic. With a rough non-parabolicity of 0.188 eV⁻¹ the chemical potential falls from 130.0 to 126.1 meV and the mean energy from 92.1 to 91.2 meV. This exceeds the fine-cell error, so refining the cells further would not improve the description of the material. Interaction shifts of the band edge and disorder tails are also absent.

Other omissions affect mainly the path to equilibrium. Ionized impurities would relax momentum at about 25 ps⁻¹ at \(k_F\), a time of 0.04 ps, so the real drift should vanish faster than computed here. Acoustic phonons contribute only about 0.9 ps⁻¹ through an assumed deformation potential of 8 eV; their piezoelectric coupling is not estimated here. The sharp ladders of the run with LO phonons alone belong to the model, which has one phonon energy and sharp energy conservation. In the real material acoustic phonons, LO dispersion and lifetime broadening also join them; \(\hbar\) times the unblocked emission rate of 74 ps⁻¹ is about 49 meV.

The plasmon energy, \(\hbar[ne^2/(\varepsilon_\infty\varepsilon_0m)]^{1/2}\), is 161 meV. The corresponding line of the numerical output is too large by a factor \(10^{24}\): in converting \(\hbar\) from eV ps to eV s it was multiplied by \(10^{12}\) instead of \(10^{-12}\). No other number depends on that line. Plasmons and LO phonons couple: with these parameters and no damping, the long-wavelength modes lie at about 66 and 173 meV instead of 92 and 161 meV. The separate rates (3) and (4) are therefore only a model of the relaxation speed. The coupling in (3) is also unscreened. Replacing \(1/q^2\) by \(q^2/(q^2+\lambda^2)^2\) with the Thomas-Fermi value \(\lambda=0.66\) nm⁻¹ lowers the emission rate at 200 meV from 74 to about 24 ps⁻¹, so the LO rates behind the relaxation times above are uncertain by a factor of about three.

The phonons are also not a perfect bath. Cooling from the chosen start emits \((127.9-92.05)/92=0.39\) phonons per electron. Spread over modes with \(q<2k_F\) and not allowed to decay, they would add 0.097 to a thermal phonon number of 0.029. A phonon number of 0.126 corresponds to \(k_BT=92/\ln(1+1/0.126)\simeq42\) meV, or about 490 K. For this spread over modes it is an upper estimate, because it assumes that the electrons cool fully to 300 K, and electrons that stay hotter emit fewer phonons. If electrons and these modes share the energy at a common temperature, it is about 440 K. The electrons would then first approach a hotter distribution and reach 300 K only as the phonons decay.

In a field, with cells fixed in k-space, electrons also drift between cells without a rejection test, and this can overfill a cell. For a uniform field along \(z\) all \(k_z\) shift equally, and a grid that moves with them keeps the counts unchanged. In either case the proof based on (6) no longer applies. Agreement at zero field therefore checks the detailed balance of the rates, the capacities and the rejection, but neither the absolute size of the rates nor the treatment of drift.

## Computed results

```
density 2.0e+19 cm^-3, temperature 300 K
mass 0.20 m0, LO phonon 92 meV
eps_static 8.9, eps_inf 5.35, phonon number 0.0293
electrons 3000, volume 150000 nm^3
kT 25.85 meV, zero-T Fermi energy 134.3 meV
Fermi wave vector 0.840 1/nm, screening 0.662 1/nm
chemical potential 129.95 meV = 5.03 kT
LO rates at 200 meV: absorb 2.66, emit 74.32 1/ps
  by quadrature: 2.66, 74.32 1/ps
rate bounds per electron: LO 80.6, e-e 45.3 1/ps
three cells: error of stationary law 2.8e-16
  error if both partners see the same count 0.0579
  capacity 2.5: probability of overfilling 0.190
fine cells: capacity 4, dkz 0.0382 1/nm, radial width 5.25 meV
coarse cells: capacity 100, dkz 0.2099 1/nm, radial width 23.88 meV
time (ps), mean energy (meV), mean kz (1/nm):
  0.00  127.9  0.3961
  0.04  104.1  0.1989
  0.10  94.8  0.0953
  0.20  93.1  0.0472
  0.50  91.9  0.0096
  1.00  91.8  0.0007
energy bin (meV), f Monte Carlo, f Fermi-Dirac, f LO only:
  0-20  1.008  0.989  1.011
  20-40  0.971  0.979  0.972
  40-60  0.953  0.955  0.917
  60-80  0.914  0.908  0.902
  80-100  0.829  0.821  0.902
  100-120  0.678  0.681  0.805
  120-140  0.489  0.498  0.314
  140-160  0.312  0.316  0.228
  160-180  0.183  0.177  0.221
  180-200  0.090  0.091  0.146
  200-220  0.043  0.044  0.059
  220-240  0.021  0.021  0.010
  240-260  0.009  0.010  0.007
largest deviation of f, 1-4 ps average: 0.0188
largest deviation, LO phonons only: 0.185
mean energy, 1-4 ps: 91.93 +- 0.06 meV
  ideal 92.05, fine-cell law 91.90 meV
coarse cells: 88.66 +- 0.08, law 88.43 meV
late mean kz -0.0002 1/nm
blocked LO fraction 0.8403, theory 0.8397
no rejection: energy 38.79 meV, 1.5 kT 38.78 meV
  no rejection: f in lowest bin 5.71
non-parabolic (0.188 1/eV): mu 126.1, mean energy 91.2 meV
plasmon energy 160538945825078166658482176 meV
impurity momentum rate 25.3 1/ps at Fermi wave vector
acoustic rate 0.94 1/ps at Fermi wave vector
LO phonons emitted per electron 0.39
  added phonon number for q < 2kF 0.097
```
